# C60 as a hollow conducting sphere: polarizability and its first correction: test program

```python
# Result under test: a conducting sphere of radius a has polarizability volume
# alpha = p/(4 pi eps0 E) = a^3, and a concentric cavity of radius b < a does
# not change it. Also tested: the dielectric-shell formula, a pi-electron
# model of C60 screening, and the permittivity of an fcc film of such spheres.
# Lengths in angstrom, energies in eV; electrostatics in Gaussian form.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import ellipkm1, eval_legendre

a = 4.3                 # effective electronic radius
bond = 1.42             # rough uniform carbon-carbon distance
hopping = 2.5           # rough pi hopping energy
onsite = 11.0           # rough pi on-site repulsion
spacing = 10.0          # rough centre-to-centre distance in the film
field = 0.01            # V/angstrom, equal to 1 MV/cm
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
alpha = a**3

# Carbon cage: regular truncated icosahedron
g = (1 + np.sqrt(5)) / 2
vertices = set()
for base in [(0, 1, 3*g), (1, 2 + g, 2*g), (g, 2, 2*g + 1)]:
    for signs in itertools.product([1, -1], repeat=3):
        v = [s * x + 0.0 for s, x in zip(signs, base)]
        for k in range(3):
            vertices.add(tuple(round(x, 12) + 0.0 for x in v[k:] + v[:k]))
atoms = np.array(sorted(vertices)) * bond / 2
distance = np.linalg.norm(atoms[:, None] - atoms[None], axis=2)
adjacency = (abs(distance - bond) < 1e-6).astype(float)
assert len(atoms) == 60 and np.all(adjacency.sum(axis=1) == 3)
cage = np.linalg.norm(atoms, axis=1).mean()
reach = a - cage
b = cage - reach


# Conductor: unknown charge densities on bands of every surface
def band_sources(radii, count):
    nodes, weights = np.polynomial.legendre.leggauss(10)
    rho, z, area, centre = [], [], [], []
    step = np.pi / count
    for radius in radii:
        for j in range(count):
            left = j * step
            theta = np.concatenate([left + step * (nodes + 1) / 4,
                                    left + step / 2 + step * (nodes + 1) / 4])
            w = np.concatenate([weights, weights]) * step / 4
            rho.append(radius * np.sin(theta))
            z.append(radius * np.cos(theta))
            area.append(2 * np.pi * radius**2 * np.sin(theta) * w)
            mid = left + step / 2
            centre.append((radius * np.sin(mid), radius * np.cos(mid)))
    return np.array(rho), np.array(z), np.array(area), np.array(centre)


def band_potential(points, rho, z, area):
    pr = points[:, 0][:, None, None]
    pz = points[:, 1][:, None, None]
    far2 = (pr + rho)**2 + (pz - z)**2
    near2 = (pr - rho)**2 + (pz - z)**2
    kernel = 2 / np.pi * ellipkm1(near2 / far2) / np.sqrt(far2)
    return (kernel * area).sum(axis=2)


def conductor(radii, count):
    rho, z, area, centre = band_sources(radii, count)
    matrix = band_potential(centre, rho, z, area)
    density = np.linalg.solve(matrix, centre[:, 1])   # unit applied field
    charge = density * area.sum(axis=1)
    dipole = (density[:, None] * area * z).sum()
    probe = np.array([[0.0, b / 2]])
    inside = band_potential(probe, rho, z, area) @ density
    cavity_field = 1 - inside[0] / (b / 2)
    return dipole, charge, cavity_field


solid_num, _, _ = conductor([a], 80)
hollow_coarse, _, _ = conductor([a, b], 40)
hollow_num, charge, cavity_field = conductor([a, b], 80)
outer_moved = charge[:40].sum()
inner_moved = abs(charge[80:120]).sum()
assert abs(solid_num / alpha - 1) < 0.01       # finite band width
assert abs(hollow_num / alpha - 1) < 0.01
assert abs(hollow_num / solid_num - 1) < 0.005
assert abs(outer_moved / (0.75 * a**2) - 1) < 0.01
assert inner_moved / outer_moved < 0.01
assert abs(cavity_field) < 0.01
assert abs(charge.sum()) / outer_moved < 1e-6


# Dielectric shell: closed formula against integration of the radial equation
def shell_formula(eps, inner):
    r3 = (inner / a)**3
    top = (eps - 1) * (2*eps + 1) * (1 - r3)
    return a**3 * top / ((eps + 2) * (2*eps + 1) - 2 * r3 * (eps - 1)**2)


def shell_numeric(eps, inner):
    def slope(r, y):
        return [y[1] / (eps * r**2), 2 * eps * y[0]]
    sol = solve_ivp(slope, (inner, a), [inner, inner**2],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    f, flux = sol.y[:, -1]
    uniform = (2 * a * f + flux) / (3 * a**2)
    return -a**2 * (f - uniform * a) / uniform


eps_list = [4.0, 10.0, 100.0, 1000.0]
for eps in eps_list:
    for inner in (b, 0.9 * a):
        assert abs(shell_numeric(eps, inner) / shell_formula(eps, inner) - 1) < 1e-6
ratio3 = (b / a)**3
loss_num = 1 - shell_numeric(1000.0, b) / alpha
loss_law = 3 * (2 + ratio3) / (2 * 1000.0 * (1 - ratio3))
assert abs(loss_num / loss_law - 1) < 0.02     # next order in 1/eps

# Pi electrons: screened density response on the cage
height = atoms[:, 2]
repulsion = coulomb / np.sqrt(distance**2 + (coulomb / onsite)**2)


def pi_response(t):
    energy, orbital = np.linalg.eigh(-t * adjacency)
    pairs = (orbital[:, :30, None] * orbital[:, None, 30:]).reshape(60, -1)
    cost = (energy[None, 30:] - energy[:30, None]).ravel()
    chi = 4 * (pairs / cost) @ pairs.T
    bare = coulomb * height @ chi @ height
    response = np.linalg.solve(np.eye(60) + chi @ repulsion, chi @ height)
    return bare, coulomb * height @ response, energy[30] - energy[29]


pi_bare, pi_screened, pi_gap = pi_response(hopping)
pi_metal = coulomb * height @ np.linalg.solve(repulsion, height)
pi_stiff = pi_response(3.0)[1]
assert abs(pi_response(1e-5)[1] / pi_metal - 1) < 1e-3
population = np.ones(60)
for cycle in range(600):
    potential = field * height + repulsion @ (population - 1)
    _, orbital = np.linalg.eigh(-hopping * adjacency + np.diag(potential))
    new = 2 * (orbital[:, :30]**2).sum(axis=1)
    change = abs(new - population).max()
    population = population + 0.12 * (new - population)
    if change < 1e-11:
        break
assert change < 1e-9
pi_finite = -coulomb * height @ population / field
assert abs(pi_finite / pi_screened - 1) < 2e-3   # small nonlinear response

# Film: fcc array of polarizable molecules
density = np.sqrt(2) / spacing**3


def film_eps(polarizability):
    x = 4 * np.pi * density * polarizability / 3
    return (1 + 2*x) / (1 - x)


# Slab test: perpendicular dipoles summed plane by plane, with disc tails
grid = np.arange(-150, 151)
layer_sum = 0.0
cut = 145.0
for layer in range(-6, 7):
    shift = 0.5 * (layer % 2)
    flat2 = (grid[:, None] + shift)**2 + (grid[None, :] + shift)**2
    h2 = layer**2 / 2
    r2 = flat2 + h2
    use = (flat2 < cut**2) & (r2 > 0)
    layer_sum += ((2*h2 - flat2[use]) / r2[use]**2.5).sum()
    layer_sum -= 2 * np.pi * cut**2 / (cut**2 + h2)**1.5
layer_sum /= spacing**3
moment = alpha / (1 - alpha * layer_sum)
eps_slab = 1 / (1 - 4 * np.pi * density * moment)
eps_film = film_eps(alpha)
assert abs(eps_slab / eps_film - 1) < 1e-3

# Octupole coupling between neighbouring conducting spheres
ints = np.array([p for p in itertools.product(range(-8, 9), repeat=3)
                 if sum(p) % 2 == 0 and 0 < np.dot(p, p) <= 72])
sites = ints * spacing / np.sqrt(2)
R = np.linalg.norm(sites, axis=1)
S4 = (eval_legendre(4, sites[:, 2] / R) / R**5).sum()
mu, wmu = np.polynomial.legendre.leggauss(24)
projection = 0.0
for azimuth in 2 * np.pi * np.arange(16) / 16:
    s = np.sqrt(1 - mu**2)
    pts = a * np.column_stack([s*np.cos(azimuth), s*np.sin(azimuth), mu])
    u = pts[:, None] - sites[None]
    phi = (u[:, :, 2] / np.linalg.norm(u, axis=2)**3).sum(axis=1)
    projection += 3.5 * (wmu * phi * eval_legendre(3, mu)).sum() / 16
assert abs(projection / (-4 * S4 * a**3) - 1) < 1e-4


def octupole_potential(z):
    u = np.array([0, 0, z]) - sites
    r = np.linalg.norm(u, axis=1)
    return (eval_legendre(3, u[:, 2] / r) / r**4).sum()


back = -(octupole_potential(0.01) - octupole_potential(-0.01)) / 0.02
assert abs(back / (4 * S4) - 1) < 1e-3
alpha_oct = 1 / (1 / alpha - 16 * a**7 * S4**2)
eps_oct = film_eps(alpha_oct)

bohr = const.physical_constants["Bohr radius"][0] * 1e10
alpha_si = 4 * np.pi * const.epsilon_0 * alpha * 1e-30
moved = 0.75 * a**2 * field / coulomb
drop = 2 * a * field
print(f"effective radius a = {a:.2f} angstrom")
print(f"bond length = {bond:.2f} angstrom")
print(f"cage radius = {cage:.3f} angstrom")
print(f"electron reach beyond cage = {reach:.3f} angstrom")
print(f"cavity radius b = {b:.3f} angstrom")
print(f"alpha = a^3 = {alpha:.2f} angstrom^3")
print(f"alpha = {alpha / bohr**3:.1f} bohr^3")
print(f"alpha (SI) = {alpha_si:.3e} C m^2/V")
print(f"alpha at a-0.1 = {(a - 0.1)**3:.2f} angstrom^3")
print(f"alpha at a+0.1 = {(a + 0.1)**3:.2f} angstrom^3")
print(f"cage radius cubed = {cage**3:.2f} angstrom^3")
print(f"wrong value a^3-b^3 = {a**3 - b**3:.2f} angstrom^3")
print(f"numerical solid conductor = {solid_num:.3f} angstrom^3")
print(f"numerical hollow conductor = {hollow_num:.3f} angstrom^3")
print(f"mesh shift, 40 to 80 bands = {hollow_num - hollow_coarse:.4f} angstrom^3")
print(f"inner/outer moved charge = {inner_moved / outer_moved:.1e}")
print(f"cavity field / applied field = {cavity_field:.1e}")
for eps in eps_list:
    full = alpha * (eps - 1) / (eps + 2)
    print(f"eps {eps:.0f}: solid {full:.2f}, hollow {shell_formula(eps, b):.2f} angstrom^3")
print(f"shell loss at eps 1000: numerical {100*loss_num:.3f} %")
print(f"shell loss at eps 1000: leading law {100*loss_law:.3f} %")
print(f"applied field = {field * 100:.1f} MV/cm")
print(f"charge moved = {moved:.5f} e")
print(f"applied voltage across diameter = {drop:.4f} V")
print(f"pi hopping = {hopping:.1f} eV, repulsion = {onsite:.1f} eV")
print(f"pi-model orbital gap = {pi_gap:.3f} eV")
print(f"pi bare alpha = {pi_bare:.1f} angstrom^3")
print(f"pi screened alpha = {pi_screened:.2f} angstrom^3")
print(f"pi finite-field alpha = {pi_finite:.2f} angstrom^3")
print(f"pi metallic-limit alpha = {pi_metal:.2f} angstrom^3")
print(f"pi screened/metallic = {pi_screened / pi_metal:.3f}")
print(f"same ratio, hopping 3.0 eV = {pi_stiff / pi_metal:.3f}")
print(f"film centre spacing = {spacing / 10:.2f} nm")
print(f"film number density = {density * 1000:.3f} nm^-3")
print(f"film x = 4 pi n alpha/3 = {4*np.pi*density*alpha/3:.4f}")
print(f"film relative permittivity = {eps_film:.3f}")
print(f"slab-sum relative permittivity = {eps_slab:.3f}")
print(f"lattice sum S = {S4 * spacing**5:.4f} / spacing^5")
print(f"permittivity with octupoles = {eps_oct:.3f}")
print(f"permittivity at a-0.1 = {film_eps((a - 0.1)**3):.3f}")
print(f"permittivity at a+0.1 = {film_eps((a + 0.1)**3):.3f}")
print(f"permittivity from wrong a^3-b^3 = {film_eps(a**3 - b**3):.3f}")
print("tests ok")
```

It prints:

```
effective radius a = 4.30 angstrom
bond length = 1.42 angstrom
cage radius = 3.519 angstrom
electron reach beyond cage = 0.781 angstrom
cavity radius b = 2.738 angstrom
alpha = a^3 = 79.51 angstrom^3
alpha = 536.5 bohr^3
alpha (SI) = 8.846e-39 C m^2/V
alpha at a-0.1 = 74.09 angstrom^3
alpha at a+0.1 = 85.18 angstrom^3
cage radius cubed = 43.57 angstrom^3
wrong value a^3-b^3 = 58.99 angstrom^3
numerical solid conductor = 79.515 angstrom^3
numerical hollow conductor = 79.515 angstrom^3
mesh shift, 40 to 80 bands = -0.0076 angstrom^3
inner/outer moved charge = 5.8e-05
cavity field / applied field = 1.5e-08
eps 4: solid 39.75, hollow 32.27 angstrom^3
eps 10: solid 59.63, hollow 53.04 angstrom^3
eps 100: solid 77.17, hollow 76.01 angstrom^3
eps 1000: solid 79.27, hollow 79.15 angstrom^3
shell loss at eps 1000: numerical 0.455 %
shell loss at eps 1000: leading law 0.457 %
applied field = 1.0 MV/cm
charge moved = 0.00963 e
applied voltage across diameter = 0.0860 V
pi hopping = 2.5 eV, repulsion = 11.0 eV
pi-model orbital gap = 1.891 eV
pi bare alpha = 182.6 angstrom^3
pi screened alpha = 52.22 angstrom^3
pi finite-field alpha = 52.22 angstrom^3
pi metallic-limit alpha = 75.12 angstrom^3
pi screened/metallic = 0.695
same ratio, hopping 3.0 eV = 0.657
film centre spacing = 1.00 nm
film number density = 1.414 nm^-3
film x = 4 pi n alpha/3 = 0.4710
film relative permittivity = 3.671
slab-sum relative permittivity = 3.671
lattice sum S = -1.3304 / spacing^5
permittivity with octupoles = 3.702
permittivity at a-0.1 = 3.347
permittivity at a+0.1 = 4.056
permittivity from wrong a^3-b^3 = 2.611
tests ok
```
